# Composition scatter between small cubes of a random SiGe alloy: a program that tests the result

```python
"""Composition scatter of small cubes cut from a random SiGe alloy.

Result under test: a cube of width L in a diamond-lattice alloy holds on
average N = 8 (L/a)^3 atoms, and its Ge fraction has standard deviation
sigma = sqrt(x (1-x) / N) when sites are occupied independently.
a: cubic lattice constant (nm), L: cube width (nm), x: mean Ge fraction.
"""
import numpy as np
from scipy.special import gammaln, erfc


def mean_atoms(width, lattice):
    return 8.0 * (width / lattice) ** 3


def sigma_formula(x, atoms):
    return np.sqrt(x * (1.0 - x) / atoms)


def log_choose(n, k):
    return gammaln(n + 1.0) - gammaln(k + 1.0) - gammaln(n - k + 1.0)


def spread_from_distribution(counts, prob, atoms):
    """Standard deviation of counts/atoms by explicit summation."""
    assert abs(prob.sum() - 1.0) < 1e-7
    fraction = counts / atoms
    mean = np.sum(prob * fraction)
    return np.sqrt(np.sum(prob * (fraction - mean) ** 2))


L, a, x = 5.0, 0.55, 0.5
N_mean = mean_atoms(L, a)
N = int(round(N_mean))
sigma = sigma_formula(x, N)
print(f"cube width L = {L:.1f} nm")
print(f"rough lattice constant a = {a:.2f} nm")
print(f"mean Ge fraction x = {x:.2f}")
print(f"unit cells along one edge L/a = {L / a:.3f}")
print(f"mean number of atoms 8(L/a)^3 = {N_mean:.1f}")
print(f"rounded number of atoms N = {N}")
print(f"standard deviation of Ge count = {N * sigma:.2f} atoms")
print(f"standard deviation of Ge fraction = {sigma:.5f}")
print(f"the same in atomic percent = {100 * sigma:.3f} at.%")

# Sensitivity to the rough lattice constant, and dependence on width
for trial_a in (0.54, 0.57):
    n_trial = mean_atoms(L, trial_a)
    print(f"a = {trial_a:.2f} nm: atoms = {n_trial:.0f}, "
          f"sigma = {sigma_formula(x, n_trial):.5f}")
for width in (2.5, 10.0, 20.0):
    n_trial = mean_atoms(width, a)
    print(f"L = {width:.1f} nm: atoms = {n_trial:.0f}, "
          f"sigma = {sigma_formula(x, n_trial):.5f}")

# Explicit binomial sums at two compositions
k = np.arange(N + 1)
for x_test in (0.5, 0.2):
    prob = np.exp(log_choose(N, k) + k * np.log(x_test)
                  + (N - k) * np.log(1.0 - x_test))
    summed = spread_from_distribution(k, prob, N)
    assert abs(summed / sigma_formula(x_test, N) - 1.0) < 1e-6
    print(f"binomial sum, x = {x_test:.1f}: sigma = {summed:.5f}")
    if x_test == x:
        deviation = np.abs(k / N - x)
        inside = prob[deviation <= sigma].sum()
        tail = prob[deviation > 0.01].sum()
normal_tail = erfc(0.01 / (sigma * np.sqrt(2.0)))
assert abs(tail - normal_tail) < 0.01
print(f"binomial share within one sigma (rounded N): {inside:.3f}")
print(f"share more than 0.01 from x = 0.5: {tail:.3f}")
print(f"the same share from a normal curve = {normal_tail:.3f}")

# Direct experiment: build a large random crystal, cut it by position.
# Positions are integers in quarter cells, so L = 400/11 quarter cells.
assert abs(4.0 * L / a - 400.0 / 11.0) < 1e-10
cells = 110
basis = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0),
         (1, 1, 1), (1, 3, 3), (3, 1, 3), (3, 3, 1)]
rng = np.random.default_rng(12345)
cuts = {12: 400, 24: 200}  # cubes per edge: cube width in quarter cells * 11
totals = {m: np.zeros((m + 1) ** 3) for m in cuts}
ge_counts = {m: np.zeros((m + 1) ** 3) for m in cuts}
for site in basis:
    is_ge = (rng.random((cells, cells, cells)) < x).ravel()
    for m, width11 in cuts.items():
        ix, iy, iz = [(4 * np.arange(cells) + b) * 11 // width11
                      for b in site]
        label = ((ix[:, None, None] * (m + 1) + iy[None, :, None])
                 * (m + 1) + iz[None, None, :]).ravel()
        size = (m + 1) ** 3
        totals[m] += np.bincount(label, minlength=size)
        ge_counts[m] += np.bincount(label[is_ge], minlength=size)
measured = {}
for m in cuts:
    shape = (m + 1, m + 1, m + 1)
    atoms = totals[m].reshape(shape)[:m, :m, :m]  # complete cubes only
    ge = ge_counts[m].reshape(shape)[:m, :m, :m]
    width = L * 12 / m
    expected_atoms = mean_atoms(width, a)
    measured[m] = np.std(ge / atoms)
    # outer faces can add a fraction of one atomic plane per direction
    assert abs(atoms.mean() / expected_atoms - 1.0) < 0.01
    # sampling error of sigma is below 2 percent for 1728 cubes
    assert abs(measured[m] / sigma_formula(x, expected_atoms) - 1) < 0.07
    print(f"lattice cut, L = {width:.1f} nm: {m**3} cubes, "
          f"mean atoms = {atoms.mean():.1f}")
    print(f"  atoms per cube from {atoms.min():.0f} to {atoms.max():.0f}, "
          f"sigma = {measured[m]:.5f}")
ratio = measured[24] / measured[12]
assert abs(ratio / 2.0 ** 1.5 - 1.0) < 0.07
print(f"sigma ratio on halving L: cut {ratio:.3f}, "
      f"formula {2.0 ** 1.5:.3f}")

# Cube inside a finite block whose total Ge number is fixed at half
M = 8 * N
K = M // 2
prob = np.exp(log_choose(K, k) + log_choose(M - K, N - k)
              - log_choose(M, N))
fixed = spread_from_distribution(k, prob, N)
assert abs(fixed / (sigma * np.sqrt((M - N) / (M - 1))) - 1.0) < 1e-6
print(f"fixed-composition block of M = {M} atoms: sigma = {fixed:.5f}")
print(f"  ratio to the independent value = {fixed / sigma:.4f}")

# Correlated occupation: all states of a periodic 16-site diamond cell
states = np.arange(2 ** 16)
spins = 2 * ((states[:, None] >> np.arange(16)) & 1) - 1


def site_index(i, j, l, sublattice):
    return 8 * sublattice + 4 * (i % 2) + 2 * (j % 2) + (l % 2)


bond_sum = np.zeros(len(states))
for i, j, l in np.ndindex(2, 2, 2):
    for di, dj, dl in ((0, 0, 0), (1, 0, 0), (0, 1, 0), (0, 0, 1)):
        first = site_index(i, j, l, 0)
        second = site_index(i - di, j - dj, l - dl, 1)
        bond_sum += spins[:, first] * spins[:, second]
factors = {}
for coupling in (-0.1, 0.0, 0.1):
    weight = np.exp(coupling * bond_sum)
    weight /= weight.sum()
    ge_number = (spins == 1).sum(axis=1)
    mean_number = np.sum(weight * ge_number)
    variance = np.sum(weight * (ge_number - mean_number) ** 2)
    factors[coupling] = variance / (16 * 0.25)
    correlation = (weight * spins[:, 0]) @ spins
    assert abs(factors[coupling] - 1.0 - correlation[1:].sum()) < 1e-9
    neighbour = correlation[site_index(0, 0, 0, 1)]
    print(f"coupling {coupling:+.1f}: neighbour correlation = "
          f"{neighbour:+.4f}, variance factor = {factors[coupling]:.4f}")
assert factors[-0.1] < 0.95 and factors[0.1] > 1.05
assert abs(factors[0.0] - 1.0) < 1e-10

# The rounded claims themselves
assert abs(N_mean / 6000.0 - 1.0) < 0.05
assert abs(sigma / 0.0065 - 1.0) < 0.05
print("success")
```

Running it gives:

```
cube width L = 5.0 nm
rough lattice constant a = 0.55 nm
mean Ge fraction x = 0.50
unit cells along one edge L/a = 9.091
mean number of atoms 8(L/a)^3 = 6010.5
rounded number of atoms N = 6011
standard deviation of Ge count = 38.77 atoms
standard deviation of Ge fraction = 0.00645
the same in atomic percent = 0.645 at.%
a = 0.54 nm: atoms = 6351, sigma = 0.00627
a = 0.57 nm: atoms = 5400, sigma = 0.00680
L = 2.5 nm: atoms = 751, sigma = 0.01824
L = 10.0 nm: atoms = 48084, sigma = 0.00228
L = 20.0 nm: atoms = 384673, sigma = 0.00081
binomial sum, x = 0.5: sigma = 0.00645
binomial sum, x = 0.2: sigma = 0.00516
binomial share within one sigma (rounded N): 0.686
share more than 0.01 from x = 0.5: 0.122
the same share from a normal curve = 0.121
lattice cut, L = 5.0 nm: 1728 cubes, mean atoms = 6036.9
  atoms per cube from 5832 to 6346, sigma = 0.00640
lattice cut, L = 2.5 nm: 13824 cubes, mean atoms = 754.6
  atoms per cube from 728 to 865, sigma = 0.01813
sigma ratio on halving L: cut 2.834, formula 2.828
fixed-composition block of M = 48088 atoms: sigma = 0.00603
  ratio to the independent value = 0.9354
coupling -0.1: neighbour correlation = -0.1029, variance factor = 0.6923
coupling +0.0: neighbour correlation = +0.0000, variance factor = 1.0000
coupling +0.1: neighbour correlation = +0.1029, variance factor = 1.5662
success
```
